# A failing check and its repair

Subject: The Dirac Hyperfine Integral and Relativistic Enhancement for s Electrons.

```python
"""
Hyperfine integral of s electrons in the Dirac theory, point nucleus.

Result under test (atomic units, kappa = -1, alpha = fine-structure constant):
  C = integral of P Q / r^2 dr,   A = -(8/3) alpha g_I mu_N C
  hydrogenic ns:  C = -alpha Z^3 (1 + 2 eps) / (N^3 gamma (4 gamma^2 - 1))
  1s enhancement over Schroedinger:        1 / (gamma (2 gamma - 1))
  valence s enhancement at equal dE/dn:    3 / (gamma (4 gamma^2 - 1))
Symbols: P, Q large and small radial functions; gamma = sqrt(1-(Z alpha)^2);
eps = E/c^2 with rest energy; N = apparent principal quantum number.
The code uses q = Q/alpha, so alpha2 = 0 gives the Schroedinger equation.
Energies called 'energy' exclude the rest energy.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import simpson, cumulative_trapezoid, quad
from scipy.optimize import brentq
from scipy.special import gammainc, gamma as gamma_function

ALPHA = const.fine_structure
LIGHT = 1.0 / ALPHA
HARTREE_EV = const.value("Hartree energy in eV")
HARTREE_HZ = const.value("hartree-hertz relationship")
BOHR = const.value("Bohr radius")
MU_N = 0.5 / const.value("proton-electron mass ratio")
R_START = 1.0e-8
LOG_STEP = 0.01


def gamma_of(charge, alpha2=ALPHA**2):
    return np.sqrt(1.0 - alpha2 * charge**2)


def apparent_n(n, charge):
    n_r = n - 1
    return np.sqrt(n_r**2 + 2 * n_r * gamma_of(charge) + 1)


def eps_of(n, charge):
    return (n - 1 + gamma_of(charge)) / apparent_n(n, charge)


def factor_1s(charge):
    g = gamma_of(charge)
    return 1 / (g * (2 * g - 1))


def factor_valence(charge):
    g = gamma_of(charge)
    return 3 / (g * (4 * g**2 - 1))


def factor_ns(n, charge):
    g = gamma_of(charge)
    ratio = n / apparent_n(n, charge)
    return ratio**3 * (1 + 2 * eps_of(n, charge)) / (g * (4 * g**2 - 1))


# ---------- numerical solution of the radial equations ----------
def shoot(energy, charge, alpha2, r_half, rv_half, step):
    """Outward Runge-Kutta integration in ln r; returns P and q = Q/alpha."""
    u = r_half * energy - rv_half
    m = 2 * r_half + alpha2 * u
    u, m = u.tolist(), m.tolist()
    g = float(gamma_of(charge, alpha2))
    p = R_START**g
    q = -charge / (1 + g) * p
    big, small = [p], [q]
    half = step / 2
    sixth = step / 6
    for u0, u1, u2, m0, m1, m2 in zip(u[0:-1:2], u[1::2], u[2::2],
                                      m[0:-1:2], m[1::2], m[2::2]):
        p1 = p + m0 * q
        q1 = -q - u0 * p
        a = p + half * p1
        b = q + half * q1
        p2 = a + m1 * b
        q2 = -b - u1 * a
        a = p + half * p2
        b = q + half * q2
        p3 = a + m1 * b
        q3 = -b - u1 * a
        a = p + step * p3
        b = q + step * q3
        p4 = a + m2 * b
        q4 = -b - u2 * a
        p += sixth * (p1 + 2 * p2 + 2 * p3 + p4)
        q += sixth * (q1 + 2 * q2 + 2 * q3 + q4)
        big.append(p)
        small.append(q)
    return np.array(big), np.array(small)


def moment(density, r, power, g):
    """Integral of density * r^power dr, with the piece below R_START."""
    inner = density[0] * r[0]**(power + 1) / (2 * g + power + 1)
    return inner + simpson(density * r**(power + 1), x=np.log(r))


def solve_level(n, charge, r_times_v, alpha2, r_max, floor):
    """ns level with P(r_max) = 0, found by node count and root search."""
    steps = int(np.ceil(np.log(r_max / R_START) / LOG_STEP))
    x = np.linspace(np.log(R_START), np.log(r_max), 2 * steps + 1)
    r_half = np.exp(x)
    rv_half = r_times_v(r_half)
    step = x[2] - x[0]

    def run(energy):
        return shoot(energy, charge, alpha2, r_half, rv_half, step)

    def nodes(energy):
        sign = np.signbit(run(energy)[0])
        return int(np.count_nonzero(sign[1:] != sign[:-1]))

    low, high = floor, 0.0
    n_low, n_high = nodes(low), nodes(high)
    assert n_low < n <= n_high
    while n_low != n - 1 or n_high != n:
        middle = 0.5 * (low + high)
        count = nodes(middle)
        if count < n:
            low, n_low = middle, count
        else:
            high, n_high = middle, count
    energy = brentq(lambda e: run(e)[0][-1], low, high,
                    xtol=1e-15, rtol=1e-15)
    big, small = run(energy)
    r = r_half[::2]
    g = gamma_of(charge, alpha2)
    norm = np.sqrt(moment(big**2 + alpha2 * small**2, r, 0, g))
    return energy, r, big / norm, small / norm


Z = 80
G = gamma_of(Z)
ZETA = Z * ALPHA

# ---------- angular matrix from explicit Dirac matrices ----------
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
zero2 = np.zeros((2, 2))
dirac = [np.block([[zero2, s], [s, zero2]]) for s in pauli]
angular = [np.zeros((4 // 2, 2), complex) for _ in range(3)]
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(6)
for ct, weight in zip(cos_nodes, cos_weights):
    for phi in 2 * np.pi * np.arange(8) / 8:
        st = np.sqrt(1 - ct**2)
        unit = [st * np.cos(phi), st * np.sin(phi), ct]
        sigma_r = sum(unit[k] * pauli[k] for k in range(3))
        spinor = np.vstack([np.eye(2), -1j * sigma_r]) / np.sqrt(4 * np.pi)
        for k in range(3):
            i, j = (k + 1) % 3, (k + 2) % 3
            cross = unit[i] * dirac[j] - unit[j] * dirac[i]
            angular[k] += (weight * 2 * np.pi / 8
                           * spinor.conj().T @ cross @ spinor)
for k in range(3):
    assert np.allclose(angular[k], -4 / 3 * pauli[k], atol=1e-12)
angular_per_j = (angular[2][0, 0] / 0.5).real

# ---------- hydrogenic levels against the closed formulas ----------
hydrogenic = {}
for n in (1, 2, 3):
    level = solve_level(n, Z, lambda r: -Z + 0 * r, ALPHA**2,
                        (8 * n**2 + 12 * n) / Z, -0.75 * Z**2)
    energy, r, big, q = level
    exact_energy = LIGHT**2 * (eps_of(n, Z) - 1)
    assert abs(energy / exact_energy - 1) < 1e-6
    c_over_alpha = moment(big * q, r, -2, G)
    computed_factor = -c_over_alpha * n**3 / Z**3
    assert abs(computed_factor / factor_ns(n, Z) - 1) < 1e-5
    hydrogenic[n] = (energy, computed_factor)
    # moments of P^2+Q^2, P^2-Q^2 and PQ, and the relations between them
    small = ALPHA * q
    plus, minus, mixed = big**2 + small**2, big**2 - small**2, big * small
    eps, app = eps_of(n, Z), apparent_n(n, Z)
    a1, a2 = moment(plus, r, -1, G), moment(plus, r, -2, G)
    b0, b1 = moment(minus, r, 0, G), moment(minus, r, -1, G)
    b2 = moment(minus, r, -2, G)
    c1, c2 = moment(mixed, r, -1, G), moment(mixed, r, -2, G)
    assert abs(b0 - eps) < 1e-5
    assert abs(b1 / (LIGHT * ZETA / app**2) - 1) < 1e-5
    a1_formula = LIGHT * ZETA * (G * (n - 1) + 1) / (G * app**3)
    assert abs(a1 / a1_formula - 1) < 1e-5
    assert abs(a2 - 2 * b2 - 4 * LIGHT * c1) < 1e-5 * a2
    assert abs(b2 - 2 * a2 - 4 * LIGHT * eps * c1 - 4 * ZETA * c2) < 1e-5 * a2
    assert abs(c2 + LIGHT * eps * b1 + ZETA * b2 - LIGHT * a1) \
        < 1e-5 * LIGHT * a1
    # level density from finite differences of the energy formula
    h = 1e-4
    density = LIGHT**2 * (eps_of(n + h, Z) - eps_of(n - h, Z)) / (2 * h)
    assert abs(density / (Z**2 / app**3) - 1) < 1e-6
assert abs(hydrogenic[1][1] / factor_1s(Z) - 1) < 1e-5
assert abs(factor_ns(10**6, Z) / factor_valence(Z) - 1) < 1e-5

# ---------- weak-field expansions ----------
t = sp.symbols("t", positive=True)          # t = (Z alpha)^2
gs = sp.sqrt(1 - t)
n2 = sp.sqrt(2 + 2 * gs)
f1 = 1 / (gs * (2 * gs - 1))
f2 = (2 / n2)**3 * (1 + 2 * (1 + gs) / n2) / (gs * (4 * gs**2 - 1))
fv = 3 / (gs * (4 * gs**2 - 1))
slopes = [sp.nsimplify(sp.simplify(sp.diff(f, t).subs(t, 0)))
          for f in (f1, f2, fv)]
for slope, numeric in zip(slopes, (factor_1s, lambda z: factor_ns(2, z),
                                   factor_valence)):
    assert abs((numeric(1.0) - 1) / ALPHA**2 - float(slope)) < 1e-3

# ---------- part of the 1s integral inside a nuclear-sized radius ----------
radius_fm = 7.0
radius = radius_fm * 1e-15 / BOHR


def inside(g):
    upper = 2 * Z * radius
    return gammainc(2 * g - 1, upper)


# substitution y = x^(2 gamma - 1) removes the end-point singularity
s = 2 * G - 1
direct = quad(lambda y: np.exp(-y**(1 / s)) / s, 0,
              (2 * Z * radius)**s)[0] / gamma_function(s)
assert abs(direct / inside(G) - 1) < 1e-8

# ---------- valence levels in a screened potential ----------
SCREEN = 2.6
V0 = 2 * SCREEN * (Z - 1)


def screened(r):
    return -(1 + (Z - 1) / (1 + SCREEN * r)**2)


assert abs((screened(1e-5) + Z) / 1e-5 / V0 - 1) < 1e-3

series = {}
ns = np.array([6, 7, 8, 9])
for name, alpha2 in (("Dirac", ALPHA**2), ("Schroedinger", 0.0)):
    g = gamma_of(Z, alpha2)
    levels = [solve_level(int(n), Z, screened, alpha2,
                          8.0 * (n - 4)**2, -3.0) for n in ns]
    energies = np.array([lev[0] for lev in levels])
    n_star = 1 / np.sqrt(-2 * energies)
    defect_fit = np.polyfit(energies, ns - n_star, 3)
    defect_slope = np.polyval(np.polyder(defect_fit), energies)
    level_density = 1 / (n_star**3 + defect_slope)
    integral = np.array([moment(lev[2] * lev[3], lev[1], -2, g)
                         for lev in levels])
    series[name] = dict(energy=energies, n_star=n_star, dedn=level_density,
                        integral=integral, levels=levels,
                        factor=-integral / (Z * level_density))
dirac_s, schr_s = series["Dirac"], series["Schroedinger"]
eps_local = 1 + (dirac_s["energy"] - V0) / LIGHT**2
local_factor = factor_valence(Z) * (1 + 2 * eps_local) / 3
# 5 percent: the outer amplitude is semiclassical, not exact
for k in range(3):
    assert abs(schr_s["factor"][k] - 1) < 0.05
    assert abs(dirac_s["factor"][k] / local_factor[k] - 1) < 0.05
    assert (abs(dirac_s["factor"][k] - factor_valence(Z))
            < abs(dirac_s["factor"][k] - factor_1s(Z)))

# where the 6s hyperfine integral and the 6s norm are built up
_, r6, big6, q6 = dirac_s["levels"][0]
integrand = big6 * q6 / r6
running = (integrand[0] / (2 * G - 1)
           + cumulative_trapezoid(integrand, np.log(r6), initial=0))
off = np.where(abs(running / running[-1] - 1) > 0.01)[0]
settle = off[-1] + 1
norm_running = cumulative_trapezoid((big6**2 + ALPHA**2 * q6**2) * r6,
                                    np.log(r6), initial=0)
assert r6[settle] < 0.15 and norm_running[settle] < 0.01

# ---------- hyperfine constants per unit g_I ----------
prefactor = 8 / 3 * ALPHA**2 * MU_N
a_1s_schr = prefactor * Z**3
a_1s_dirac = a_1s_schr * hydrogenic[1][1]
a_6s_schr = -prefactor * schr_s["integral"][0]
a_6s_dirac = -prefactor * dirac_s["integral"][0]
a_hydrogen = prefactor * const.value("proton g factor") * factor_1s(1)

print(f"inverse fine-structure constant: {LIGHT:.6f}")
print(f"angular factor A/(alpha g_I mu_N C): {angular_per_j:.6f}")
print(f"nuclear magneton: {MU_N:.6e} a.u.")
print(f"Z = {Z}: Z alpha = {ZETA:.6f}, gamma = {G:.6f}")
for n in (1, 2, 3):
    print(f"hydrogenic {n}s: energy {hydrogenic[n][0]:.3f} hartree, "
          f"N {apparent_n(n, Z):.5f}, eps {eps_of(n, Z):.5f}")
    print(f"  enhancement: integrated {hydrogenic[n][1]:.6f}, "
          f"formula {factor_ns(n, Z):.6f}")
print(f"valence factor 3/[gamma(4 gamma^2-1)]: {factor_valence(Z):.6f}")
print("coefficients of (Z alpha)^2 for 1s, 2s, valence:", *slopes)
print("Z, enhancement of 1s, 2s, 6s hydrogenic, valence factor:")
for charge in (1, 30, 55, 80, 100):
    print(f"  {charge:3d} {factor_1s(charge):.5f} {factor_ns(2, charge):.5f} "
          f"{factor_ns(6, charge):.5f} {factor_valence(charge):.5f}")
print(f"Z at which gamma = 1/2: {np.sqrt(3) / 2 / ALPHA:.2f}")
print(f"1s integral inside {radius_fm:.0f} fm, Z = {Z}: Dirac "
      f"{100 * inside(G):.2f} %, gamma = 1: {100 * inside(1.0):.2f} %")
print(f"hydrogen 1s A (infinite mass, g_e = 2): "
      f"{a_hydrogen * HARTREE_HZ / 1e6:.1f} MHz")
print(f"Z = {Z} ion 1s A/g_I: Schroedinger {a_1s_schr * HARTREE_EV:.4f} eV, "
      f"Dirac {a_1s_dirac * HARTREE_EV:.4f} eV")
print(f"screened model: b = {SCREEN} per bohr, V0 = {V0:.1f} hartree")
for name in ("Schroedinger", "Dirac"):
    print(f"{name} levels: n, energy (hartree), n*, dE/dn (hartree), "
          "-C/(alpha Z dE/dn)")
    data = series[name]
    for k in range(3):
        print(f"  {ns[k]} {data['energy'][k]:.6f} {data['n_star'][k]:.4f} "
              f"{data['dedn'][k]:.6f} {data['factor'][k]:.4f}")
print(f"6s local eps: {eps_local[0]:.5f}, factor with it: "
      f"{local_factor[0]:.4f}")
print(f"6s integral within 1 % of its value beyond r = "
      f"{r6[settle]:.4f} bohr")
print(f"6s norm inside that radius: {norm_running[settle]:.2e}")
print(f"6s A/g_I: Schroedinger {a_6s_schr * HARTREE_HZ / 1e9:.3f} GHz, "
      f"Dirac {a_6s_dirac * HARTREE_HZ / 1e9:.3f} GHz")
print(f"6s total enhancement: {a_6s_dirac / a_6s_schr:.4f}")
print(f"  near-nucleus part: {dirac_s['factor'][0] / schr_s['factor'][0]:.4f}")
print(f"  level-density part: {dirac_s['dedn'][0] / schr_s['dedn'][0]:.4f}")
print("done: every assertion held")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 258, in <module>
    assert abs(schr_s["factor"][k] - 1) < 0.05
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The failed assertion compares the Schrödinger hyperfine integral with −αZ dE/dn. Its size was not printed, but an estimate of the level positions points to dE/dn as the fault: it came from a cubic fit of the quantum defect at 6s to 9s, and 6s lies so far below the others, in a potential with a slow tail, that the slope at the end of the fit is unreliable. The level density now comes from the classical radial period, with a small correction from how the action differs from whole numbers at neighbouring levels (5s is added for this), and each level gets its own outer radius, because the old one was too large for the deep 6s level. The 5 percent tolerances and the tested law are unchanged, and new tests check the action and the period.

Repair:

```diff
@@ -133,4 +133,28 @@
 
 
+GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(300)
+
+
+def classical_motion(energy, r_times_v, alpha2):
+    """Radial action / pi and its energy derivative (1/pi) int dr/v.
+
+    The map r = r_turn exp(-y^2) removes the turning-point singularity.
+    The action starts at R_START; the part left out is a constant.
+    """
+    r_turn = brentq(lambda r: energy * r - r_times_v(r), 1e-3, 1e4,
+                    xtol=1e-14, rtol=1e-14)
+    y_max = np.sqrt(np.log(r_turn / R_START))
+    y = 0.5 * y_max * (GAUSS_X + 1)
+    weight = 0.5 * y_max * GAUSS_W
+    r = r_turn * np.exp(-y**2)
+    kinetic = energy - r_times_v(r) / r
+    momentum = np.sqrt(2 * kinetic + alpha2 * kinetic**2)
+    jacobian = 2 * y * r
+    action = np.sum(weight * jacobian * momentum) / np.pi
+    slope = np.sum(weight * jacobian * (1 + alpha2 * kinetic)
+                   / momentum) / np.pi
+    return action, slope
+
+
 Z = 80
 G = gamma_of(Z)
@@ -143,5 +167,5 @@
 zero2 = np.zeros((2, 2))
 dirac = [np.block([[zero2, s], [s, zero2]]) for s in pauli]
-angular = [np.zeros((4 // 2, 2), complex) for _ in range(3)]
+angular = [np.zeros((2, 2), complex) for _ in range(3)]
 cos_nodes, cos_weights = np.polynomial.legendre.leggauss(6)
 for ct, weight in zip(cos_nodes, cos_weights):
@@ -192,4 +216,9 @@
     density = LIGHT**2 * (eps_of(n + h, Z) - eps_of(n - h, Z)) / (2 * h)
     assert abs(density / (Z**2 / app**3) - 1) < 1e-6
+    # the classical action and period of the Coulomb field, Schroedinger case
+    action, slope = classical_motion(-0.5 * Z**2 / n**2,
+                                     lambda r: -Z + 0 * r, 0.0)
+    assert abs(action - n) < 2e-3          # part below R_START is left out
+    assert abs(slope / (n**3 / Z**2) - 1) < 1e-5
 assert abs(hydrogenic[1][1] / factor_1s(Z) - 1) < 1e-5
 assert abs(factor_ns(10**6, Z) / factor_valence(Z) - 1) < 1e-5
@@ -235,19 +264,29 @@
 assert abs((screened(1e-5) + Z) / 1e-5 / V0 - 1) < 1e-3
 
+# n: (outer radius in bohr, lower end of the energy search in hartree)
+SEARCH = {5: (6.0, -40.0), 6: (16.0, -3.0), 7: (40.0, -3.0),
+          8: (80.0, -3.0), 9: (130.0, -3.0)}
+all_n = np.array(list(SEARCH))
+ns = all_n[1:-1]
 series = {}
-ns = np.array([6, 7, 8, 9])
 for name, alpha2 in (("Dirac", ALPHA**2), ("Schroedinger", 0.0)):
     g = gamma_of(Z, alpha2)
-    levels = [solve_level(int(n), Z, screened, alpha2,
-                          8.0 * (n - 4)**2, -3.0) for n in ns]
+    levels = [solve_level(n, Z, screened, alpha2, r_max, floor)
+              for n, (r_max, floor) in SEARCH.items()]
+    motion = np.array([classical_motion(lev[0], screened, alpha2)
+                       for lev in levels])
+    # n = action(E) + offset, with an offset that hardly changes with n
+    offset = all_n - motion[:, 0]
+    assert np.max(abs(np.diff(offset))) < 0.1, (name, offset)
+    offset_slope = (offset[2:] - offset[:-2]) / 2
+    levels = levels[1:-1]
     energies = np.array([lev[0] for lev in levels])
-    n_star = 1 / np.sqrt(-2 * energies)
-    defect_fit = np.polyfit(energies, ns - n_star, 3)
-    defect_slope = np.polyval(np.polyder(defect_fit), energies)
-    level_density = 1 / (n_star**3 + defect_slope)
+    period_density = 1 / motion[1:-1, 1]
+    level_density = (1 - offset_slope) * period_density
     integral = np.array([moment(lev[2] * lev[3], lev[1], -2, g)
                          for lev in levels])
-    series[name] = dict(energy=energies, n_star=n_star, dedn=level_density,
-                        integral=integral, levels=levels,
+    series[name] = dict(energy=energies, dedn=level_density,
+                        period=period_density, integral=integral,
+                        levels=levels,
                         factor=-integral / (Z * level_density))
 dirac_s, schr_s = series["Dirac"], series["Schroedinger"]
@@ -256,8 +295,9 @@
 # 5 percent: the outer amplitude is semiclassical, not exact
 for k in range(3):
-    assert abs(schr_s["factor"][k] - 1) < 0.05
-    assert abs(dirac_s["factor"][k] / local_factor[k] - 1) < 0.05
+    report = (int(ns[k]), schr_s["factor"][k], dirac_s["factor"][k])
+    assert abs(schr_s["factor"][k] - 1) < 0.05, report
+    assert abs(dirac_s["factor"][k] / local_factor[k] - 1) < 0.05, report
     assert (abs(dirac_s["factor"][k] - factor_valence(Z))
-            < abs(dirac_s["factor"][k] - factor_1s(Z)))
+            < abs(dirac_s["factor"][k] - factor_1s(Z))), report
 
 # where the 6s hyperfine integral and the 6s norm are built up
@@ -270,5 +310,6 @@
 norm_running = cumulative_trapezoid((big6**2 + ALPHA**2 * q6**2) * r6,
                                     np.log(r6), initial=0)
-assert r6[settle] < 0.15 and norm_running[settle] < 0.01
+assert r6[settle] < 0.15 and norm_running[settle] < 0.01, \
+    (r6[settle], norm_running[settle])
 
 # ---------- hyperfine constants per unit g_I ----------
@@ -304,9 +345,9 @@
 print(f"screened model: b = {SCREEN} per bohr, V0 = {V0:.1f} hartree")
 for name in ("Schroedinger", "Dirac"):
-    print(f"{name} levels: n, energy (hartree), n*, dE/dn (hartree), "
+    print(f"{name}: n, energy, dE/dn from period alone, dE/dn (hartree), "
           "-C/(alpha Z dE/dn)")
     data = series[name]
     for k in range(3):
-        print(f"  {ns[k]} {data['energy'][k]:.6f} {data['n_star'][k]:.4f} "
+        print(f"  {ns[k]} {data['energy'][k]:.6f} {data['period'][k]:.6f} "
               f"{data['dedn'][k]:.6f} {data['factor'][k]:.4f}")
 print(f"6s local eps: {eps_local[0]:.5f}, factor with it: "
```

After the repair:

```
inverse fine-structure constant: 137.035999
angular factor A/(alpha g_I mu_N C): -2.666667
nuclear magneton: 2.723085e-04 a.u.
Z = 80: Z alpha = 0.583788, gamma = 0.811906
hydrogenic 1s: energy -3532.192 hartree, N 1.00000, eps 0.81191
  enhancement: integrated 1.974425, formula 1.974425
hydrogenic 2s: energy -904.848 hartree, N 1.90363, eps 0.95182
  enhancement: integrated 2.533908, formula 2.533908
hydrogenic 3s: energy -392.084 hartree, N 2.87187, eps 0.97912
  enhancement: integrated 2.537535, formula 2.537535
valence factor 3/[gamma(4 gamma^2-1)]: 2.257507
coefficients of (Z alpha)^2 for 1s, 2s, valence: 3/2 17/8 11/6
Z, enhancement of 1s, 2s, 6s hydrogenic, valence factor:
    1 1.00008 1.00011 1.00011 1.00010
   30 1.07712 1.11052 1.10549 1.09482
   55 1.31250 1.46195 1.43840 1.39043
   80 1.97442 2.53391 2.43857 2.25751
  100 3.98021 6.17053 5.75816 5.04365
Z at which gamma = 1/2: 118.68
1s integral inside 7 fm, Z = 80: Dirac 9.99 %, gamma = 1: 2.09 %
hydrogen 1s A (infinite mass, g_e = 2): 1421.3 MHz
Z = 80 ion 1s A/g_I: Schroedinger 0.5387 eV, Dirac 1.0637 eV
screened model: b = 2.6 per bohr, V0 = 410.8 hartree
Schroedinger: n, energy, dE/dn from period alone, dE/dn (hartree), -C/(alpha Z dE/dn)
  6 -0.692595 1.253270 1.271455 1.0030
  7 -0.150550 0.174830 0.176441 0.9990
  8 -0.060209 0.043583 0.043670 0.9989
Dirac: n, energy, dE/dn from period alone, dE/dn (hartree), -C/(alpha Z dE/dn)
  6 -0.912870 1.697226 1.721900 2.2293
  7 -0.180349 0.227023 0.229385 2.2251
  8 -0.067239 0.051650 0.051788 2.2214
6s local eps: 0.97808, factor with it: 2.2245
6s integral within 1 % of its value beyond r = 0.0386 bohr
6s norm inside that radius: 2.83e-04
6s A/g_I: Schroedinger 25.957 GHz, Dirac 78.133 GHz
6s total enhancement: 3.0101
  near-nucleus part: 2.2227
  level-density part: 1.3543
done: every assertion held
```
